# Volmer and Langmuir isotherms: mobile and localised adsorption at high coverage: a numerical check

```python
"""
Volmer isotherm for mobile adsorbates: p = p0*x*exp(x), x = theta/(1-theta),
with p0 = kT*exp(-well/kT)/(Lambda*b*qz), compared with Langmuir p = p0*x.
theta = b*density; b = excluded area; Lambda = thermal wavelength;
well = adsorption well depth; qz = partition function of normal vibration.
The constant-b law is exact for rods on a line and approximate for disks.
Reduced pressure means p/p0. Disk packing fraction eta = pi*d^2*density/4.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gammaln, lambertw, i0


def volmer_coverage(reduced_pressure):
    w = lambertw(reduced_pressure).real
    return w / (1 + w)


def crowding(theta):
    return theta / (1 - theta)


# ---------- rods covering k lattice sites: transfer matrix ----------
def lattice_rod_coverage(k, activity):
    def log_eigenvalue(z):
        matrix = np.zeros((k, k))
        matrix[0, 0] += 1.0          # next site stays empty
        matrix[0, k - 1] += z        # a rod starts, k-1 sites remain
        for remaining in range(1, k):
            matrix[remaining, remaining - 1] += 1.0
        return np.log(np.max(np.linalg.eigvals(matrix).real))
    h = 1e-4
    slope = (log_eigenvalue(activity * np.exp(h))
             - log_eigenvalue(activity * np.exp(-h))) / (2 * h)
    return k * slope


def lattice_rod_pressure(k, theta):
    x = crowding(theta)
    return x * (1 + x / k) ** (k - 1)


for k in (1, 2, 5):
    for theta in (0.5, 0.9):
        z = lattice_rod_pressure(k, theta) / k
        assert abs(lattice_rod_coverage(k, z) - theta) < 1e-5
long_rod_theta = lattice_rod_coverage(200, np.e / 200)
assert abs(long_rod_theta - volmer_coverage(np.e)) < 2e-3


# ---------- continuous rods on a ring: explicit grand-canonical sum ----------
def ring_statistics(reduced_pressure, length=400):
    n = np.arange(1, length)
    logs = (n * np.log(reduced_pressure) + np.log(length)
            + (n - 1) * np.log(length - n) - gammaln(n + 1))
    n = np.append(0, n)
    logs = np.append(0.0, logs)
    weights = np.exp(logs - logs.max())
    weights /= weights.sum()
    mean = np.sum(weights * n)
    variance = np.sum(weights * (n - mean) ** 2)
    return mean / length, variance / mean


for x in (1.0, 3.0):
    theta_sum, variance_ratio = ring_statistics(x * np.exp(x))
    assert abs(theta_sum - x / (1 + x)) < 1e-7
    assert abs(variance_ratio - 1 / (1 + x) ** 2) < 1e-6
ring_theta, ring_ratio = ring_statistics(3 * np.exp(3))

# Langmuir fluctuations from an explicit sum over independent sites
sites = 400
occupied = np.arange(sites + 1)
site_logs = (gammaln(sites + 1) - gammaln(occupied + 1)
             - gammaln(sites - occupied + 1) + occupied * np.log(3.0))
site_weights = np.exp(site_logs - site_logs.max())
site_weights /= site_weights.sum()
site_mean = np.sum(site_weights * occupied)
site_ratio = np.sum(site_weights * (occupied - site_mean) ** 2) / site_mean
assert abs(site_mean / sites - 0.75) < 1e-9
assert abs(site_ratio - 0.25) < 1e-8

# ---------- Gibbs adsorption equation: spreading pressure from isotherm ------
for x in (1.0, 4.0):
    spreading = quad(lambda u: volmer_coverage(np.exp(u)), -35,
                     np.log(x) + x, limit=300)[0]
    assert abs(spreading - x) < 1e-6

# ---------- model inputs (rough values, titanium tetrachloride regime) -------
T = 400.0
diameter = 0.60e-9
well_eV, quantum_eV = 0.60, 0.005
barrier_eV, pair_eV = 0.03, 0.035
boiling_K, trouton = 410.0, 10.5
mass_u = 47.867 + 4 * 35.45
mass = mass_u * const.atomic_mass
kT = const.k * T
kT_eV = kT / const.e
torr = const.torr
b = np.pi * diameter ** 2 / 2
close_area = np.sqrt(3) / 2 * diameter ** 2
wavelength = const.h / np.sqrt(2 * np.pi * mass * kT)
qz = 1 / (2 * np.sinh(quantum_eV / (2 * kT_eV)))
p0 = kT * np.exp(-well_eV / kT_eV) / (wavelength * b * qz)

# chemical potential (without well and normal motion) by adding one molecule
number = 10 ** 6
for theta in (0.3, 0.8):
    area = number * b / theta

    def log_q(n):
        return (n * np.log((area - n * b) / wavelength ** 2)
                - gammaln(n + 1))
    mu_difference = -(log_q(number + 1) - log_q(number - 1)) / 2
    x = crowding(theta)
    assert abs(mu_difference - np.log(wavelength ** 2 * x / b) - x) < 1e-5

# dilute uptake from the classical integral over the normal coordinate
omega = quantum_eV * const.e / const.hbar
height = np.linspace(-0.15e-9, 2.0e-9, 40001)
spacing = height[1] - height[0]
harmonic = 0.5 * mass * omega ** 2 * height ** 2 - well_eV * const.e
harmonic_integral = np.sum(np.exp(-harmonic / kT)) * spacing
assert abs(harmonic_integral / (kT / (p0 * b)) - 1) < 2e-3
morse_range = omega * np.sqrt(mass / (2 * well_eV * const.e))
morse = well_eV * const.e * ((1 - np.exp(-morse_range * height)) ** 2 - 1)
morse_integral = np.sum(np.exp(-morse / kT) - 1) * spacing
anharmonic_factor = morse_integral / harmonic_integral

# ---------- high-coverage law ----------
large = 1e12
log1 = np.log(large)
log2 = np.log(log1)
w_large = lambertw(large).real
assert abs(w_large - (log1 - log2)) < 2 * log2 / log1


def volmer_pressure(theta):
    return p0 * crowding(theta) * np.exp(crowding(theta))


def langmuir_pressure(theta):
    return p0 * crowding(theta)


volmer_step = volmer_pressure(0.95) / volmer_pressure(0.90)
langmuir_step = langmuir_pressure(0.95) / langmuir_pressure(0.90)

# ---------- hard disks: virial coefficients, diameter = 1 ----------
b2 = quad(lambda r: np.pi * r, 0, 1)[0]


def lens_area(r):
    return 2 * np.arccos(r / 2) - r / 2 * np.sqrt(4 - r * r)


b3 = quad(lambda r: 2 * np.pi * r * lens_area(r), 0, 1)[0] / 3
assert abs(b2 * diameter ** 2 / b - 1) < 1e-10
assert abs(b3 / b2 ** 2 - (4 / 3 - np.sqrt(3) / np.pi)) < 1e-8


# ---------- hard disks near close packing: free area in a hexagonal cell -----
def log_free_area(gap):
    distance = 1 + gap

    def radius_squared(angle):
        r = (distance * np.cos(angle)
             - np.sqrt(1 - (distance * np.sin(angle)) ** 2))
        return r * r
    return np.log(3 * quad(radius_squared, -np.pi / 6, np.pi / 6,
                           epsabs=0, epsrel=1e-9)[0])


gap = 1e-3
gap_low, gap_high = 0.99 * gap, 1.01 * gap
compressibility = ((log_free_area(gap_high) - log_free_area(gap_low))
                   / (2 * np.log((1 + gap_high) / (1 + gap_low))))
packing_coefficient = compressibility * ((1 + gap) ** 2 - 1)
assert abs(packing_coefficient - 2) < 0.02


# ---------- hard disks: Monte Carlo insertion, many replicas at once ---------
def disk_insertion_work(eta, seed, side=6, replicas=200, sweeps=400):
    rng = np.random.default_rng(seed)
    count = side * side
    # half a particle added: insertion probes the density between N and N+1
    box = np.sqrt((count + 0.5) * np.pi / (4 * eta))
    grid = (np.arange(side) + 0.5) * box / side
    gx, gy = np.meshgrid(grid, grid)
    px = np.tile(gx.ravel(), (replicas, 1))
    py = np.tile(gy.ravel(), (replicas, 1))
    free = []
    for sweep in range(sweeps):
        shifts = 0.8 * (rng.random((2, count, replicas)) - 0.5)
        for i in range(count):
            nx = px[:, i] + shifts[0, i]
            ny = py[:, i] + shifts[1, i]
            dx = px - nx[:, None]
            dy = py - ny[:, None]
            dx -= box * np.rint(dx / box)
            dy -= box * np.rint(dy / box)
            r2 = dx * dx + dy * dy
            r2[:, i] = 9.0
            accepted = r2.min(axis=1) >= 1
            px[accepted, i] = nx[accepted]
            py[accepted, i] = ny[accepted]
        if sweep >= 100 and sweep % 10 == 0:
            trial = box * rng.random((2, replicas, 100))
            dx = px[:, None, :] - trial[0][:, :, None]
            dy = py[:, None, :] - trial[1][:, :, None]
            dx -= box * np.rint(dx / box)
            dy -= box * np.rint(dy / box)
            free.append(np.mean((dx * dx + dy * dy).min(axis=2) >= 1))
    return -np.log(np.mean(free))


def henderson_work(eta):
    z = (1 + eta ** 2 / 8) / (1 - eta) ** 2
    return 9 / 8 * eta / (1 - eta) - 7 / 8 * np.log(1 - eta) + z - 1


def volmer_work(theta):
    return -np.log(1 - theta) + crowding(theta)


disk_work = {}
# tolerances cover sampling noise and the 1/N error of 36 disks
for theta, seed, tolerance in ((0.5, 11, 0.05), (0.9, 12, 0.12)):
    disk_work[theta] = disk_insertion_work(theta / 2, seed)
    assert abs(disk_work[theta] - henderson_work(theta / 2)) < tolerance
    assert volmer_work(theta) - disk_work[theta] > 0.15

# ---------- other neglected effects ----------
attraction = np.pi * diameter ** 2 * quad(
    lambda r: r * np.expm1(pair_eV / kT_eV / r ** 6), 1, np.inf)[0]
attraction_factor = np.exp(-2 * (0.5 / b) * attraction)
phase = np.linspace(0, 2 * np.pi, 64, endpoint=False)
surface = barrier_eV / 2 * (np.cos(phase)[:, None] + np.cos(phase)[None, :])
corrugation_factor = np.mean(np.exp(-surface / kT_eV))
assert abs(corrugation_factor - i0(barrier_eV / (2 * kT_eV)) ** 2) < 1e-10
p_sat = 760 * np.exp(-trouton * (boiling_K / T - 1))

# ---------- output ----------
print(f"Temperature: {T:.0f} K; kT = {kT_eV:.5f} eV")
print(f"Molecular mass: {mass_u:.2f} u")
print(f"Diameter (rough): {diameter*1e9:.2f} nm")
print(f"Well depth (rough): {well_eV:.2f} eV")
print(f"Normal vibration quantum (rough): {quantum_eV*1e3:.1f} meV")
print(f"Lateral barrier (rough): {barrier_eV:.3f} eV")
print(f"Pair attraction at contact (rough): {pair_eV:.3f} eV")
print(f"Excluded area b: {b*1e18:.4f} nm2")
print(f"Close-packed area per disk: {close_area*1e18:.4f} nm2")
print(f"Density at theta = 1: {1e-18/b:.3f} nm^-2")
print(f"Close-packed density: {1e-18/close_area:.3f} nm^-2")
print(f"Thermal wavelength: {wavelength*1e9:.5f} nm")
print(f"Normal partition function qz: {qz:.3f}")
print(f"Pressure scale p0: {p0/torr:.4e} Torr = {p0:.3f} Pa")
for theta in (0.1, 0.3, 0.5, 0.7, 0.8, 0.9):
    print(f"theta {theta:.1f}: Volmer {volmer_pressure(theta)/torr:.4e} Torr,"
          f" Langmuir {langmuir_pressure(theta)/torr:.4e} Torr")
for pressure in (0.01, 0.1, 1.0, 10.0):
    y = pressure * torr / p0
    print(f"p {pressure:g} Torr: p/p0 {y:.4g}, theta Volmer"
          f" {volmer_coverage(y):.4f}, Langmuir {y/(1+y):.4f}")
print(f"Pressure ratio, theta 0.90 to 0.95, Volmer: {volmer_step:.4e}")
print(f"Pressure ratio, theta 0.90 to 0.95, Langmuir: {langmuir_step:.3f}")
for y in (1e3, 1e6, 1e12):
    print(f"p/p0 {y:.0e}: vacancy Volmer {1-volmer_coverage(y):.5f},"
          f" Langmuir {1/(1+y):.3e}")
print(f"W(1e12): {w_large:.4f}; two-log estimate: {log1-log2:.4f}")
for k in (1, 2, 5, 200):
    print(f"Lattice rods k = {k}: p/p0 at theta 0.9 ="
          f" {lattice_rod_pressure(k, 0.9):.4e}")
print(f"Continuous rods at theta 0.9: p/p0 = {volmer_pressure(0.9)/p0:.4e}")
print(f"Transfer matrix k = 200, p/p0 = e: theta = {long_rod_theta:.5f}")
print(f"Rod sum: theta = {ring_theta:.5f}, variance/mean = {ring_ratio:.5f}")
print(f"Site sum: theta = {site_mean/sites:.5f},"
      f" variance/mean = {site_ratio:.5f}")
print(f"Hard disks B3/B2^2: {b3/b2**2:.5f} (Volmer law: 1)")
print(f"Close-packing coefficient of disks: {packing_coefficient:.4f}")
for theta in (0.5, 0.9):
    print(f"Crowding work/kT at theta {theta}: Volmer {volmer_work(theta):.3f},"
          f" disks MC {disk_work[theta]:.3f},"
          f" Henderson {henderson_work(theta/2):.3f}")
    print(f"  pressure factor disks(MC)/Volmer:"
          f" {np.exp(disk_work[theta]-volmer_work(theta)):.3e}")
print(f"Attraction, first-order pressure factor at theta 0.5: {attraction_factor:.3f}")
print(f"Corrugation, dilute uptake factor: {corrugation_factor:.4f}")
print(f"Morse/harmonic dilute uptake factor: {anharmonic_factor:.4f}")
print(f"Thermal wavelength/diameter: {wavelength/diameter:.5f}")
print(f"Boiling point (rough): {boiling_K:.0f} K; Trouton ratio {trouton}")
print(f"Saturation pressure (rough): {p_sat:.0f} Torr")
for theta in (0.5, 0.8, 0.9):
    print(f"Volmer p/p_sat at theta {theta}:"
          f" {volmer_pressure(theta)/torr/p_sat:.3e}")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature: 400 K; kT = 0.03447 eV
Molecular mass: 189.67 u
Diameter (rough): 0.60 nm
Well depth (rough): 0.60 eV
Normal vibration quantum (rough): 5.0 meV
Lateral barrier (rough): 0.030 eV
Pair attraction at contact (rough): 0.035 eV
Excluded area b: 0.5655 nm2
Close-packed area per disk: 0.3118 nm2
Density at theta = 1: 1.768 nm^-2
Close-packed density: 3.208 nm^-2
Thermal wavelength: 0.00634 nm
Normal partition function qz: 6.888
Pressure scale p0: 4.6248e-02 Torr = 6.166 Pa
theta 0.1: Volmer 5.7426e-03 Torr, Langmuir 5.1387e-03 Torr
theta 0.3: Volmer 3.0426e-02 Torr, Langmuir 1.9821e-02 Torr
theta 0.5: Volmer 1.2572e-01 Torr, Langmuir 4.6248e-02 Torr
theta 0.7: Volmer 1.1128e+00 Torr, Langmuir 1.0791e-01 Torr
theta 0.8: Volmer 1.0100e+01 Torr, Langmuir 1.8499e-01 Torr
theta 0.9: Volmer 3.3728e+03 Torr, Langmuir 4.1623e-01 Torr
p 0.01 Torr: p/p0 0.2162, theta Volmer 0.1529, Langmuir 0.1778
p 0.1 Torr: p/p0 2.162, theta Volmer 0.4706, Langmuir 0.6838
p 1 Torr: p/p0 21.62, theta Volmer 0.6931, Langmuir 0.9558
p 10 Torr: p/p0 216.2, theta Volmer 0.7997, Langmuir 0.9954
Pressure ratio, theta 0.90 to 0.95, Volmer: 4.6500e+04
Pressure ratio, theta 0.90 to 0.95, Langmuir: 2.111
p/p0 1e+03: vacancy Volmer 0.16001, Langmuir 9.990e-04
p/p0 1e+06: vacancy Volmer 0.08075, Langmuir 1.000e-06
p/p0 1e+12: vacancy Volmer 0.03932, Langmuir 1.000e-12
W(1e12): 24.4350; two-log estimate: 24.3121
Lattice rods k = 1: p/p0 at theta 0.9 = 9.0000e+00
Lattice rods k = 2: p/p0 at theta 0.9 = 4.9500e+01
Lattice rods k = 5: p/p0 at theta 0.9 = 5.5319e+02
Lattice rods k = 200: p/p0 at theta 0.9 = 5.7330e+04
Continuous rods at theta 0.9: p/p0 = 7.2928e+04
Transfer matrix k = 200, p/p0 = e: theta = 0.50094
Rod sum: theta = 0.75000, variance/mean = 0.06250
Site sum: theta = 0.75000, variance/mean = 0.25000
Hard disks B3/B2^2: 0.78200 (Volmer law: 1)
Close-packing coefficient of disks: 2.0032
Crowding work/kT at theta 0.5: Volmer 1.693, disks MC 1.401, Henderson 1.418
  pressure factor disks(MC)/Volmer: 7.466e-01
Crowding work/kT at theta 0.9: Volmer 11.303, disks MC 3.787, Henderson 3.833
  pressure factor disks(MC)/Volmer: 5.445e-04
Attraction, first-order pressure factor at theta 0.5: 0.529
Corrugation, dilute uptake factor: 1.0981
Morse/harmonic dilute uptake factor: 1.0317
Thermal wavelength/diameter: 0.01056
Boiling point (rough): 410 K; Trouton ratio 10.5
Saturation pressure (rough): 585 Torr
Volmer p/p_sat at theta 0.5: 2.151e-04
Volmer p/p_sat at theta 0.8: 1.728e-02
Volmer p/p_sat at theta 0.9: 5.770e+00
ALL CHECKS PASSED
```
